# Excitation energies from inverted ensemble densities: two electrons in a box: a numerical check

```python
# Ensemble (GOK) DFT for two electrons in a 1D hard-wall box, singlet sector, atomic units.
# Interaction 1/sqrt((x1-x2)^2+a^2); sine-DVR grid of N points; n_i = site occupations.
# Weights w0=1-w1-w2 >= w1 >= w2 >= 0 on the three lowest singlets, n^w = sum w_I n_I.
# F^w[n] = max_v (E^w[v]-v.n), Ts^w[n] = same without interaction, EHxc = F - Ts.
# Result under test: omega_I = E_I-E_0 = Delta_I(w) + D_I(w) for all allowed w, with
# Delta_1 = e2-e1, Delta_2 = 2(e2-e1) (double excitation) from the inverted KS potential
# and D_I = dEHxc^w[n]/dw_I at FIXED density, found by re-inverting n at shifted weights.
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
L, A, N, DELTA = 5.0, 1.0, 23, 2e-4
rng = np.random.default_rng(1)

def pair_basis(M, sign):
    pairs = [(i, j) for i in range(M) for j in range(i if sign > 0 else i + 1, M)]
    P = np.zeros((M * M, len(pairs)))
    for k, (i, j) in enumerate(pairs):
        if i == j:
            P[i * M + i, k] = 1.0
        else:
            P[i * M + j, k], P[j * M + i, k] = 2 ** -0.5, sign * 2 ** -0.5
    return np.array(pairs), P

def full(w):
    return np.array([1 - w[0] - w[1], w[0], w[1]])

def ensemble(E, C, O, wt):
    n, chi = np.zeros(O.shape[1]), np.zeros((O.shape[1],) * 2)
    for I, a in enumerate(wt):
        M = O.T @ (C[:, [I]] * C)
        den = E[I] - E
        den[I] = np.inf
        n += a * M[:, I]
        chi += 2 * a * (M / den) @ M.T
    return wt @ E[:len(wt)], n, chi, E, C

class Box:
    def __init__(s, M, sign=1):
        k = np.arange(1, M + 1)
        s.N, s.h = M, L / (M + 1)
        s.x = k * s.h
        S = np.sqrt(2 / (M + 1)) * np.sin(np.pi * np.outer(k, k) / (M + 1))
        s.T = S @ np.diag((k * np.pi / L) ** 2 / 2) @ S
        p, s.P = pair_basis(M, sign)
        I = np.eye(M)
        s.T2 = s.P.T @ (np.kron(s.T, I) + np.kron(I, s.T)) @ s.P
        s.O = I[p[:, 0]] + I[p[:, 1]]
        s.W = 1 / np.sqrt((s.x[p[:, 0]] - s.x[p[:, 1]]) ** 2 + A * A)
    def many(s, v, w, lam=1.0):
        E, C = np.linalg.eigh(s.T2 + np.diag(lam * s.W + s.O @ v))
        return ensemble(E, C, s.O, full(w))
    def ks(s, v, w):
        e, phi = np.linalg.eigh(s.T + np.diag(v))
        f = np.array([2 * full(w)[0] + w[0], w[0] + 2 * w[1]])
        return ensemble(e, phi, np.eye(s.N), f)

def invert(model, n, w, v):
    out, hist = model(v, w), []
    for _ in range(60):
        r = out[1] - n
        hist.append(np.abs(r).max())
        if hist[-1] < 1e-11:
            return out[0] - v @ n, v, out, hist
        dv = np.linalg.solve(-out[2] + np.ones_like(out[2]) / len(n), r)
        t = 1.0
        while True:
            new = model(v + t * dv, w)
            if np.linalg.norm(new[1] - n) < np.linalg.norm(r) or t < 1e-4:
                break
            t /= 2
        v, out = v + t * dv, new
    raise AssertionError('inversion failed')

def wgrad(f, w, d=DELTA):
    if w[1] == 0:  # corner: one-sided along the allowed directions (1,0) and (1,1)
        f0 = f(w)
        a, c = [(-3 * f0 + 4 * f(w + d * u) - f(w + 2 * d * u)) / (2 * d)
                for u in (np.array([1., 0.]), np.array([1., 1.]))]
        return np.array([a, c - a])
    return np.array([(f(w + d * u) - f(w - d * u)) / (2 * d) for u in np.eye(2)])

def analyse(b, vext, w):
    _, n, _, E, C = b.many(vext, w)
    om, nI = E[1:3] - E[0], b.O.T @ C[:, :3] ** 2
    Ts, vs, ks, hs = invert(b.ks, n, w, np.zeros(b.N))
    F, v, mb, hm = invert(b.many, n, w, vs)
    assert np.ptp(v - vext) < 1e-6
    e = ks[3]
    free = b.many(vs, w, 0.0)  # KS ordering and occupations by many-body diagonalization
    assert np.allclose(free[3][:3], [2 * e[0], e[0] + e[1], 2 * e[1]], atol=1e-10)
    assert np.abs(free[1] - n).max() < 1e-9 and np.abs(free[2] - ks[2]).max() < 1e-9
    for chi in (ks[2], mb[2]):
        ev = np.linalg.eigvalsh(chi)
        assert abs(ev[-1]) < 1e-11 and ev[-2] < -1e-7
    gap = np.array([1, 2]) * (e[1] - e[0])
    dF = wgrad(lambda u: invert(b.many, n, u, v)[0], w)
    dT = wgrad(lambda u: invert(b.ks, n, u, vs)[0], w)
    D = dF - dT
    assert np.abs(dF - om).max() < 1e-5 and np.abs(dT - gap).max() < 1e-5
    assert np.abs(gap + D - om).max() < 1e-5
    assert abs(D[1] - 2 * D[0] - (om[1] - 2 * om[0])) < 2e-5
    def hxc_along(u):
        m = nI @ full(u)
        return full(u) @ E[:3] - vext @ m - invert(b.ks, m, u, vs)[0]
    D2 = wgrad(hxc_along, w) - (vs - vext) @ (nI[:, 1:] - nI[:, [0]])
    assert np.abs(D2 - D).max() < 1e-5
    return dict(n=n, vs=vs, v=v, ks=ks, gap=gap, D=D, D2=D2, om=om, Ts=Ts, F=F, C=C, hs=hs, hm=hm)

b, zero = Box(N), np.zeros(N)
wt = np.array([0.2, 0.1])
ex = b.many(zero, wt)
E = ex[3]
# independent discretization: sine Galerkin basis, Gauss-Legendre integrals
M = 12
g, gw = np.polynomial.legendre.leggauss(90)
g, gw, k = (g + 1) * L / 2, gw * L / 2, np.arange(1, M + 1)
orb = np.sqrt(2 / L) * np.sin(np.outer(k, g) * np.pi / L)
rho = (orb[:, None] * orb[None] * gw).reshape(M * M, -1)
eri = (rho @ (1 / np.sqrt((g[:, None] - g) ** 2 + A * A)) @ rho.T).reshape(M, M, M, M)
e0 = (k * np.pi / L) ** 2 / 2
Hg = eri.transpose(0, 2, 1, 3).reshape(M * M, -1) + np.diag((e0[:, None] + e0).ravel())
Pg = pair_basis(M, 1)[1]
Eg = np.linalg.eigvalsh(Pg.T @ Hg @ Pg)
assert np.abs(Eg[:3] - E[:3]).max() < 1e-4
bt = Box(N, -1)
ET = np.linalg.eigvalsh(bt.T2 + np.diag(bt.W))[0]
assert E[0] < ET < E[1]
# GOK bound under rotations of the eigenstates; violated for unordered weights
for _ in range(200):
    K = 0.2 * rng.normal(size=(8, 8))
    U = expm(K - K.T)
    assert full(wt) @ ((U ** 2).T @ E[:8])[:3] >= ex[0] - 1e-12
K = np.zeros((3, 3)); K[1, 2] = 0.1
bad = full([0.1, 0.2])
assert bad @ ((expm(K - K.T) ** 2).T @ E[:3]) < bad @ E[:3] - 1e-5
# gradient and Hessian of E^w[v] against finite differences
u, s = rng.normal(size=N), 1e-4
for model in (b.many, b.ks):
    o, p, m = model(zero, wt), model(s * u, wt), model(-s * u, wt)
    assert abs((p[0] - m[0]) / (2 * s) - o[1] @ u) < 1e-7
    assert np.abs((p[1] - m[1]) / (2 * s) - o[2] @ u).max() < 1e-7

print(f'L = {L} bohr, a = {A} bohr, N = {N}, h = {b.h:.6f} bohr, delta = {DELTA}')
print('singlet E0..E3 (hartree):', *[f'{q:.6f}' for q in E[:4]])
print('Galerkin E0..E2 (hartree):', *[f'{q:.6f}' for q in Eg[:3]])
print(f'lowest triplet energy = {ET:.6f} hartree')
om = E[1:3] - E[0]
print(f'exact omega1, omega2 = {om[0]:.6f}, {om[1]:.6f} hartree')
print(f'exact omega1, omega2 = {om[0]*EV:.4f}, {om[1]*EV:.4f} eV')
print(f'omega2 - 2 omega1 = {om[1]-2*om[0]:.6f} hartree')
mid, qua, res = (N + 1) // 2 - 1, (N + 1) // 4 - 1, []
for w in map(np.array, [(0., 0.), (.1, .05), (.2, .1), (.3, .2)]):
    r = analyse(b, zero, w)
    res.append(r)
    e, vs, rec = r['ks'][3], r['vs'], r['gap'] + r['D']
    print(f'-- w1, w2 = {w[0]}, {w[1]}; f1, f2 = {2-w[0]-2*w[1]:.2f}, {w[0]+2*w[1]:.2f}')
    print(f"n(L/4), n(L/2) = {r['n'][qua]/b.h:.5f}, {r['n'][mid]/b.h:.5f} 1/bohr")
    print(f'vs(L/2)-vs(L/4), vs(h)-vs(L/4) = {vs[mid]-vs[qua]:.5f}, {vs[0]-vs[qua]:.5f} hartree')
    print(f"F, Ts, EHxc = {r['F']:.6f}, {r['Ts']:.6f}, {r['F']-r['Ts']:.6f} hartree")
    print(f"Delta1, Delta2, e1+e3-2e2 = {r['gap'][0]:.6f}, {r['gap'][1]:.6f}, {e[0]+e[2]-2*e[1]:.6f} hartree")
    print(f"D1, D2 fixed density = {r['D'][0]:.6f}, {r['D'][1]:.6f} hartree")
    print(f"D1, D2 chain rule = {r['D2'][0]:.6f}, {r['D2'][1]:.6f} hartree")
    print(f"Delta+D = {rec[0]:.6f}, {rec[1]:.6f}; D2-2D1 = {r['D'][1]-2*r['D'][0]:.6f} hartree")
gaps = np.array([r['gap'] for r in res]); recs = gaps + np.array([r['D'] for r in res])
assert np.ptp(gaps[:, 0]) > 1e-3 and np.ptp(recs, axis=0).max() < 2e-5
assert abs(om[1] - 2 * om[0]) > 1e-2
print(f'-- spread over weights of Delta1 = {np.ptp(gaps[:,0]):.6f} hartree')
print(f'max |Delta+D-omega| = {np.abs(recs-om).max():.1e} hartree')
print(f"max range of recovered v - v_ext = {max(np.ptp(r['v']) for r in res):.1e} hartree")
# closed-form KS potential at zero weight
phi = np.sqrt(res[0]['n'] / 2)
dev = np.ptp(res[0]['vs'] + (b.T @ phi) / phi)
assert dev < 1e-6
print(f'w=0 Newton vs closed form, range of difference = {dev:.1e} hartree')
# configuration content of the second excited singlet in w=0 KS orbitals
o, c2 = res[0]['ks'][4], res[0]['C'][:, 2]
p22 = (c2 @ b.P.T @ np.kron(o[:, 1], o[:, 1])) ** 2
p13 = 2 * (c2 @ b.P.T @ np.kron(o[:, 0], o[:, 2])) ** 2
assert p22 > 0.5
print(f'weight of (22), (13) in Psi2 = {p22:.4f}, {p13:.4f} (dimensionless)')
# vHxc as density derivative of F - Ts at fixed weight
r = res[2]
c = np.cos(2 * np.pi * b.x / L)
dn, s = r['n'] * (c - r['n'] @ c / 2), 5e-4
hxc = lambda m: invert(b.many, m, wt, r['v'])[0] - invert(b.ks, m, wt, r['vs'])[0]
lhs, rhs = (hxc(r['n'] + s * dn) - hxc(r['n'] - s * dn)) / (2 * s), r['vs'] @ dn
assert abs(lhs - rhs) < 1e-6
print(f'w=(0.2,0.1): dEHxc along dn = {lhs:.7f}, vHxc.dn = {rhs:.7f} hartree')
print('KS Newton max|r| (electrons):', *[f'{q:.0e}' for q in r['hs']])
print('interacting Newton max|r| (electrons):', *[f'{q:.0e}' for q in r['hm']])
# second-order scaling of the central difference in the weight
err = [abs(wgrad(lambda u: invert(b.ks, r['n'], u, r['vs'])[0], wt, d)[1] - r['gap'][1])
       for d in (4e-3, 2e-3)]
assert 3.5 < err[0] / err[1] < 4.5
print(f'error of dTs/dw2, delta=4e-3, 2e-3: {err[0]:.2e}, {err[1]:.2e} hartree')
# grid convergence
b2 = Box(31)
x2 = b2.many(np.zeros(31), wt)
e2 = invert(b2.ks, x2[1], wt, np.zeros(31))[2][3]
dom, dgap = np.abs(x2[3][1:3] - x2[3][0] - om).max(), abs(e2[1] - e2[0] - r['gap'][0])
assert dom < 1e-4 and dgap < 1e-4
print(f'N=31 vs 23: change of omega, Delta1 = {dom:.1e}, {dgap:.1e} hartree')
# tilted box: no parity, non-zero external potential
field = 0.05
t = analyse(b, field * (b.x - L / 2), wt)
print(f'tilt {field} hartree/bohr, w=(0.2,0.1):')
print(f"exact omega = {t['om'][0]:.6f}, {t['om'][1]:.6f} hartree")
print(f"Delta+D = {(t['gap']+t['D'])[0]:.6f}, {(t['gap']+t['D'])[1]:.6f} hartree")
print('verified')
```

It prints:

```
L = 5.0 bohr, a = 1.0 bohr, N = 23, h = 0.208333 bohr, delta = 0.0002
singlet E0..E3 (hartree): 1.088584 1.763786 2.175364 2.724799
Galerkin E0..E2 (hartree): 1.088582 1.763780 2.175359
lowest triplet energy = 1.473237 hartree
exact omega1, omega2 = 0.675202, 1.086780 hartree
exact omega1, omega2 = 18.3732, 29.5728 eV
omega2 - 2 omega1 = -0.263623 hartree
-- w1, w2 = 0.0, 0.0; f1, f2 = 2.00, 0.00
n(L/4), n(L/2) = 0.45244, 0.69440 1/bohr
vs(L/2)-vs(L/4), vs(h)-vs(L/4) = 0.20852, -0.18967 hartree
F, Ts, EHxc = 1.088584, 0.408628, 0.679956 hartree
Delta1, Delta2, e1+e3-2e2 = 0.496078, 0.992156, 0.503317 hartree
D1, D2 fixed density = 0.179123, 0.094624 hartree
D1, D2 chain rule = 0.179123, 0.094624 hartree
Delta+D = 0.675202, 1.086780; D2-2D1 = -0.263623 hartree
-- w1, w2 = 0.1, 0.05; f1, f2 = 1.80, 0.20
n(L/4), n(L/2) = 0.47811, 0.64252 1/bohr
vs(L/2)-vs(L/4), vs(h)-vs(L/4) = 0.15399, -0.21658 hartree
F, Ts, EHxc = 1.210443, 0.523018, 0.687425 hartree
Delta1, Delta2, e1+e3-2e2 = 0.509384, 1.018768, 0.476043 hartree
D1, D2 fixed density = 0.165817, 0.068012 hartree
D1, D2 chain rule = 0.165817, 0.068012 hartree
Delta+D = 0.675202, 1.086780; D2-2D1 = -0.263623 hartree
-- w1, w2 = 0.2, 0.1; f1, f2 = 1.60, 0.40
n(L/4), n(L/2) = 0.50379, 0.59065 1/bohr
vs(L/2)-vs(L/4), vs(h)-vs(L/4) = 0.08775, -0.23695 hartree
F, Ts, EHxc = 1.332302, 0.638190, 0.694113 hartree
Delta1, Delta2, e1+e3-2e2 = 0.526058, 1.052115, 0.443093 hartree
D1, D2 fixed density = 0.149144, 0.034665 hartree
D1, D2 chain rule = 0.149144, 0.034665 hartree
Delta+D = 0.675202, 1.086780; D2-2D1 = -0.263623 hartree
-- w1, w2 = 0.3, 0.2; f1, f2 = 1.30, 0.70
n(L/4), n(L/2) = 0.54385, 0.50985 1/bohr
vs(L/2)-vs(L/4), vs(h)-vs(L/4) = -0.03423, -0.25431 hartree
F, Ts, EHxc = 1.508501, 0.813171, 0.695330 hartree
Delta1, Delta2, e1+e3-2e2 = 0.557718, 1.115435, 0.383412 hartree
D1, D2 fixed density = 0.117484, -0.028655 hartree
D1, D2 chain rule = 0.117484, -0.028655 hartree
Delta+D = 0.675202, 1.086780; D2-2D1 = -0.263623 hartree
-- spread over weights of Delta1 = 0.061640 hartree
max |Delta+D-omega| = 3.4e-08 hartree
max range of recovered v - v_ext = 1.7e-12 hartree
w=0 Newton vs closed form, range of difference = 1.1e-10 hartree
weight of (22), (13) in Psi2 = 0.8912, 0.0902 (dimensionless)
w=(0.2,0.1): dEHxc along dn = -0.0877266, vHxc.dn = -0.0877265 hartree
KS Newton max|r| (electrons): 1e-02 8e-04 9e-06 2e-09 6e-15
interacting Newton max|r| (electrons): 1e-02 6e-04 5e-06 6e-10 1e-15
error of dTs/dw2, delta=4e-3, 2e-3: 1.22e-05, 3.06e-06 hartree
N=31 vs 23: change of omega, Delta1 = 2.8e-06, 1.7e-06 hartree
tilt 0.05 hartree/bohr, w=(0.2,0.1):
exact omega = 0.675109, 1.095620 hartree
Delta+D = 0.675109, 1.095620 hartree
verified
```
